**Mean energy of a stretched-exponential electron distribution**

For the energy probability function $f(\varepsilon)=A e^{-b\varepsilon^x}$, the program tests $\langle\varepsilon\rangle=b^{-1/x}\Gamma(5/(2x))/\Gamma(3/(2x))$ and the matching normalization $A$. Here $\varepsilon$ is the kinetic energy in eV, $b$ sets the width and $x$ the shape, with $x=1$ Maxwellian and $x=2$ Druyvesteyn. The program asserts agreement with energy quadrature for five pairs $(x,b)$, with symbolic integration for the Maxwellian, and with a direct sum over three-dimensional velocity space for $x=1$, 1.5 and 2. It also asserts the tail fractions, the crossing energies, the Druyvesteyn slope temperature, and the ordering of the means for full, partial and no tail depletion. At a common mean of 4.5 eV, the output shows 4.1 times as many Maxwellian as Druyvesteyn electrons above 12 eV, and 28 times as many above 16 eV. Removing the whole tail above 12 eV lowers the mean by 11.6 % for the Maxwellian and 2.2 % for the Druyvesteyn distribution. Placing 10 % of the electrons in a 0.5 eV group lowers the Druyvesteyn mean by 8.3 %.

## Verification by program

```python
"""Mean electron energy for the energy probability function (EEPF)
    f(e) = A exp(-b e^x),   energy distribution F(e) = sqrt(e) f(e).
Result under test:
    <e> = b^(-1/x) Gamma(5/(2x)) / Gamma(3/(2x)),
    A   = x b^(3/(2x)) / Gamma(3/(2x)).
Symbols: e = kinetic energy in eV, x = shape exponent (1 Maxwellian,
2 Druyvesteyn), b in eV^-x, A in eV^-1.5, T = temperature in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.special import gamma, gammaincc


def mean_formula(b, x):
    return b ** (-1 / x) * gamma(5 / (2 * x)) / gamma(3 / (2 * x))


def norm_formula(b, x):
    return x * b ** (3 / (2 * x)) / gamma(3 / (2 * x))


def b_from_mean(mean, x):
    return (gamma(5 / (2 * x)) / gamma(3 / (2 * x)) / mean) ** x


def integral(power, b, x, low=0.0, high=None):
    """Quadrature of e^power exp(-b e^x); the default upper limit
    leaves out only the part where the exponential is below exp(-60)."""
    if high is None:
        high = (60 / b) ** (1 / x)
    return quad(lambda e: e ** power * np.exp(-b * e ** x), low, high,
                epsabs=1e-13, epsrel=1e-11, limit=400)[0]


def mean_velocity_space(b, x, points=101):
    """Cartesian sum over velocity, scaled so that e = ux^2+uy^2+uz^2."""
    u_max = (40 / b) ** (1 / (2 * x))
    u2 = np.linspace(-u_max, u_max, points) ** 2
    energy = u2[:, None, None] + u2[None, :, None] + u2[None, None, :]
    weight = np.exp(-b * energy ** x)
    return np.sum(energy * weight) / np.sum(weight)


# General formula against energy quadrature, for varied shapes and scales
for x, b in [(0.7, 0.8), (1.0, 0.25), (1.5, 0.1), (2.0, 0.03), (3.3, 0.002)]:
    number = integral(0.5, b, x)
    assert abs(norm_formula(b, x) * number - 1) < 1e-7
    assert abs(integral(1.5, b, x) / number / mean_formula(b, x) - 1) < 1e-7

# Maxwellian case by symbolic integration
e_s, T_s = sp.symbols("e T", positive=True)
top = sp.integrate(e_s ** sp.Rational(3, 2) * sp.exp(-e_s / T_s), (e_s, 0, sp.oo))
bottom = sp.integrate(sp.sqrt(e_s) * sp.exp(-e_s / T_s), (e_s, 0, sp.oo))
assert sp.simplify(top / bottom - sp.Rational(3, 2) * T_s) == 0
assert sp.simplify(bottom - sp.sqrt(sp.pi) * T_s ** sp.Rational(3, 2) / 2) == 0

# Worked example: three shapes with the same mean energy
mean = 4.5            # eV, rough value for a low-pressure argon discharge
excitation = 12.0     # eV, rough argon threshold
ionization = 16.0     # eV, rough argon threshold
T_eff = 2 * mean / 3
kelvin_per_eV = constants.e / constants.k
print(f"Input mean energy (rough argon discharge): {mean:.2f} eV")
print(f"Input rough excitation threshold: {excitation:.1f} eV")
print(f"Input rough ionization threshold: {ionization:.1f} eV")
print(f"Effective temperature 2<e>/3: {T_eff:.3f} eV = {T_eff*kelvin_per_eV:.0f} K")
print(f"Gamma(5/4) = {gamma(1.25):.6f}, Gamma(3/4) = {gamma(0.75):.6f}")
print(f"Gamma(5/4)/Gamma(3/4) = {gamma(1.25)/gamma(0.75):.6f}")
print(f"Druyvesteyn b<e>^2 = {b_from_mean(1.0, 2.0):.6f} (dimensionless)")
print(f"Druyvesteyn A<e>^1.5 = {norm_formula(b_from_mean(1.0, 2.0), 2.0):.6f}"
      " (dimensionless)")

tails = {}
for x in (1.0, 1.5, 2.0):
    b = b_from_mean(mean, x)
    A = norm_formula(b, x)
    number = integral(0.5, b, x)
    mean_quad = integral(1.5, b, x) / number
    mean_3d = mean_velocity_space(b, x)
    assert abs(mean_quad / mean - 1) < 1e-7
    # |u|^(2x) has a weak cusp at the origin for x = 1.5: grid error
    assert abs(mean_3d / mean - 1) < 1e-5
    print(f"--- x = {x:.1f}: b = {b:.6f} eV^-{x:.1f}, A = {A:.5f} eV^-1.5")
    print(f"Mean by energy quadrature: {mean_quad:.6f} eV")
    print(f"Mean by 3D velocity sum: {mean_3d:.6f} eV")

    unweighted = integral(1.0, b, x) / integral(0.0, b, x)
    assert abs(unweighted / mean - 1) > 0.1
    print(f"Wrong mean if sqrt(e) is omitted: {unweighted:.3f} eV")

    for threshold in (excitation, ionization):
        fraction = gammaincc(3 / (2 * x), b * threshold ** x)
        share = gammaincc(5 / (2 * x), b * threshold ** x)
        direct_n = integral(0.5, b, x, low=threshold) / number
        direct_e = integral(1.5, b, x, low=threshold) / (number * mean)
        assert abs(direct_n / fraction - 1) < 1e-6
        assert abs(direct_e / share - 1) < 1e-6
        tails[x, threshold] = fraction
        print(f"Above {threshold:.0f} eV: {100*fraction:.4f} % of electrons, "
              f"{100*share:.4f} % of energy")

    # Tail removal with the body kept fixed: full removal bounds any partial
    # removal, but not inelastic collisions, which return electrons to the body
    body_n = integral(0.5, b, x, high=excitation)
    body_e = integral(1.5, b, x, high=excitation)
    cut_mean = body_e / body_n
    decay = 2.0       # eV, extra decay scale of the partly depleted tail
    upper = (60 / b) ** (1 / x)
    part_n, part_e = [quad(lambda e: e ** p * np.exp(
        -b * e ** x - (e - excitation) / decay), excitation, upper,
        epsabs=1e-13, limit=400)[0] for p in (0.5, 1.5)]
    partial_mean = (body_e + part_e) / (body_n + part_n)
    assert cut_mean < partial_mean < mean
    print(f"Mean, tail above {excitation:.0f} eV removed: {cut_mean:.3f} eV "
          f"({100*(cut_mean/mean-1):.2f} %)")
    print(f"Mean, tail with extra {decay:.0f} eV decay: {partial_mean:.3f} eV "
          f"({100*(partial_mean/mean-1):.2f} %)")

print("--- Maxwellian and Druyvesteyn at equal mean energy")
for threshold in (excitation, ionization):
    ratio = tails[1.0, threshold] / tails[2.0, threshold]
    assert ratio > 1
    print(f"Electrons above {threshold:.0f} eV, Maxwellian/Druyvesteyn: {ratio:.2f}")

b_M, b_D = b_from_mean(mean, 1.0), b_from_mean(mean, 2.0)
A_M, A_D = norm_formula(b_M, 1.0), norm_formula(b_D, 2.0)
assert abs(b_M * T_eff - 1) < 1e-12


def difference(e):
    """Druyvesteyn minus Maxwellian EEPF."""
    return A_D * np.exp(-b_D * e ** 2) - A_M * np.exp(-b_M * e)


crossings = np.sort(np.roots([-b_D, b_M, np.log(A_D / A_M)]).real)
energies = np.linspace(0.0, 30.0, 3001)
signs = np.sign(difference(energies))
changes = np.where(signs[1:] * signs[:-1] < 0)[0]
assert len(changes) == 2 and signs[0] < 0 and signs[-1] < 0
assert np.all(np.abs(energies[changes] - crossings) < 0.011)
print(f"The two EEPFs cross at {crossings[0]:.3f} eV and {crossings[1]:.3f} eV")

# Slope temperature of the Druyvesteyn EEPF: e^(1-x)/(x b) with x = 2
for e0 in (mean, excitation):
    slope_T = 1 / (2 * b_D * e0)
    h = 1e-4
    log_f = [np.log(A_D * np.exp(-b_D * e ** 2)) for e in (e0 - h, e0 + h)]
    assert abs(-2 * h / (log_f[1] - log_f[0]) / slope_T - 1) < 1e-6
    print(f"Druyvesteyn slope temperature at {e0:.1f} eV: {slope_T:.3f} eV")

# A cold electron group added to the Druyvesteyn body
cold_share, cold_T = 0.10, 0.5
A_cold = norm_formula(1 / cold_T, 1.0)


def mixed_eepf(e):
    return ((1 - cold_share) * A_D * np.exp(-b_D * e ** 2)
            + cold_share * A_cold * np.exp(-e / cold_T))


mix_n, mix_e = [quad(lambda e: e ** p * mixed_eepf(e), 0, 50,
                     epsabs=1e-12, limit=400)[0] for p in (0.5, 1.5)]
mixed_mean = mix_e / mix_n
assert abs(mix_n - 1) < 1e-7
assert abs(mixed_mean - (1 - cold_share) * mean - cold_share * 1.5 * cold_T) < 1e-6
print(f"--- Cold group: {100*cold_share:.0f} % of electrons at T = {cold_T:.1f} eV")
print(f"Mean with cold group: {mixed_mean:.3f} eV ({100*(mixed_mean/mean-1):.2f} %)")
print(f"EEPF at e = 0, with/without cold group: {mixed_eepf(0.0)/A_D:.2f}")
print("success")
```

Output:

```
Input mean energy (rough argon discharge): 4.50 eV
Input rough excitation threshold: 12.0 eV
Input rough ionization threshold: 16.0 eV
Effective temperature 2<e>/3: 3.000 eV = 34814 K
Gamma(5/4) = 0.906402, Gamma(3/4) = 1.225417
Gamma(5/4)/Gamma(3/4) = 0.739669
Druyvesteyn b<e>^2 = 0.547110 (dimensionless)
Druyvesteyn A<e>^1.5 = 1.038250 (dimensionless)
--- x = 1.0: b = 0.333333 eV^-1.0, A = 0.21716 eV^-1.5
Mean by energy quadrature: 4.500000 eV
Mean by 3D velocity sum: 4.500000 eV
Wrong mean if sqrt(e) is omitted: 3.000 eV
Above 12 eV: 4.6012 % of electrons, 15.6236 % of energy
Above 16 eV: 1.3672 % of electrons, 5.8405 % of energy
Mean, tail above 12 eV removed: 3.980 eV (-11.55 %)
Mean, tail with extra 2 eV decay: 4.145 eV (-7.88 %)
--- x = 1.5: b = 0.089852 eV^-1.5, A = 0.13478 eV^-1.5
Mean by energy quadrature: 4.500000 eV
Mean by 3D velocity sum: 4.500000 eV
Wrong mean if sqrt(e) is omitted: 3.287 eV
Above 12 eV: 2.3871 % of electrons, 7.4239 % of energy
Above 16 eV: 0.3181 % of electrons, 1.2559 % of energy
Mean, tail above 12 eV removed: 4.268 eV (-5.16 %)
Mean, tail with extra 2 eV decay: 4.372 eV (-2.84 %)
--- x = 2.0: b = 0.027018 eV^-2.0, A = 0.10876 eV^-1.5
Mean by energy quadrature: 4.500000 eV
Mean by 3D velocity sum: 4.500000 eV
Wrong mean if sqrt(e) is omitted: 3.432 eV
Above 12 eV: 1.1274 % of electrons, 3.3413 % of energy
Above 16 eV: 0.0483 % of electrons, 0.1832 % of energy
Mean, tail above 12 eV removed: 4.399 eV (-2.24 %)
Mean, tail with extra 2 eV decay: 4.456 eV (-0.98 %)
--- Maxwellian and Druyvesteyn at equal mean energy
Electrons above 12 eV, Maxwellian/Druyvesteyn: 4.08
Electrons above 16 eV, Maxwellian/Druyvesteyn: 28.29
The two EEPFs cross at 2.639 eV and 9.699 eV
Druyvesteyn slope temperature at 4.5 eV: 4.113 eV
Druyvesteyn slope temperature at 12.0 eV: 1.542 eV
--- Cold group: 10 % of electrons at T = 0.5 eV
Mean with cold group: 4.125 eV (-8.33 %)
EEPF at e = 0, with/without cold group: 3.83
success
```
